# Why dopant segregation above one does not guarantee pile-up during oxidation

## Definitions and conventions

A flat silicon surface, uniformly doped to a concentration $C_0$, is oxidized. At time $t$ the oxide has thickness $X(t)$ and grows at the rate $v=dX/dt>0$. Growth has consumed a thickness $s(t)$ of silicon. Depth $x$ is measured from the original silicon surface, so silicon occupies $x>s(t)$, with dopant concentration $C(x,t)$. In the oxide, $y$ is measured inward from the outer face, and the dopant concentration is $u(y,t)$ for $0<y<X(t)$. New oxide forms at the interface and pushes the older oxide outward, so $y$ is a coordinate fixed in the oxide material.

The values at the interface are $C_s=C(s,t)$ and $u_s=u(X,t)$. The segregation ratio is defined with silicon in the numerator,

$$m=\frac{C_s}{u_s}\quad\text{at local equilibrium}.$$

Pile-up means $C_s>C_0$, and depletion means $C_s<C_0$. The diffusivities $D$ in silicon and $D_{ox}$ in oxide are constant. The silicon is deep enough for its far end to remain at $C_0$, and there is no oxide at the start. Lengths are in µm and times in hours.

## The belief and its appeal

The belief is that a dopant with $m>1$ piles up in the silicon during oxidation, and one with $m<1$ is depleted. The reasoning is short: if the dopant is more concentrated in silicon than in oxide at equilibrium, the advancing oxide must reject it, and what is rejected gathers in front of the interface.

The argument is sound for a transformation without change of volume. When a melt freezes with negligible density change, each layer of liquid becomes an equally thick layer of solid, and the solid rejects solute if its equilibrium concentration is the lower one. The belief also gives the right sign for a dopant with $m=10$ under a sealed oxide.

What it omits is that oxide is not as thick as the silicon it replaces. The ratio $m$ compares concentrations, whereas accumulation is decided by amounts. A thick layer of low concentration can hold more dopant than a thin layer of high concentration.

## How much silicon is consumed

Every silicon atom in the oxide came from the silicon below. Let $V_{Si}$ and $V_{ox}$ be the volumes per mole of silicon atoms in the two materials. For planar growth the area is the same on both sides, so equal numbers of silicon atoms require

$$\frac{s}{V_{Si}}=\frac{X}{V_{ox}},\qquad s=\alpha X,\qquad \alpha=\frac{V_{Si}}{V_{ox}}.$$

With 12.059 cm³/mol for silicon and 27.309 cm³/mol for an oxide of density 2.20 g/cm³ (a rough value for thermal oxide),

$$\alpha=\frac{12.059}{27.309}=0.4416,\qquad \frac1\alpha=2.265.$$

The film cannot widen sideways, so the whole expansion appears as thickness.

## The balance at the moving interface

Suppose first that the dopant cannot move in the oxide. The amount in silicon per unit area, down to a fixed great depth $\ell$, is $N=\int_s^{\ell}C\,dx$. Its lower limit moves, and inside the silicon $\partial C/\partial t=D\,\partial^2C/\partial x^2$. With no gradient at $\ell$,

$$\frac{dN}{dt}=-\dot s\,C_s+\int_s^{\ell}D\frac{\partial^2C}{\partial x^2}dx=-\alpha vC_s-D\left.\frac{\partial C}{\partial x}\right|_s .$$

The first term is dopant in the silicon that has been consumed. The second is the diffusive flux into the silicon, positive when the concentration falls with depth.

The oxide gains a layer of thickness $v\,dt$ at concentration $u_s=C_s/m$, so its content grows at the rate $vC_s/m$. Nothing is lost, hence $dN/dt=-vC_s/m$, and

$$-D\left.\frac{\partial C}{\partial x}\right|_s=vC_s\left(\alpha-\frac1m\right).\tag{1}$$

The right side changes sign at $m=1/\alpha$, not at $m=1$. Setting $\alpha=1$ recovers the belief, which shows where it comes from.

A count makes the point without calculus. Take $m=1.5$ and suppose that the interface were still at $C_0$. Growing 1 µm of oxide releases the dopant of 0.442 µm of silicon. The new oxide, at concentration $C_0/1.5$, needs as much dopant as 0.667 µm of silicon contains. The difference must be drawn from the silicon that remains, which is therefore depleted.

## From the sign of the flux to the sign of the change

Equation (1) gives a gradient, whereas pile-up was defined by a value. The two are linked by the maximum principle: a solution of the diffusion equation cannot have its largest or smallest value in the interior, unless that value was already present at the start or on a boundary. Let the growth rate be finite from the beginning, so that $C_s$ starts continuously from $C_0$.

Take $m>1/\alpha$, and suppose that the concentration somewhere falls below $C_0$. Because it changes continuously, there is a moment at which the lowest value reached so far lies between 0 and $C_0$. That value must have occurred at the interface, because the initial and the deep values are $C_0$. At a minimum on the boundary, $C$ cannot decrease on going inward, so $\partial C/\partial x\ge0$ and the left side of (1) is not positive. The right side is positive, since $C_s>0$. This is a contradiction, so $C\ge C_0$ everywhere. Equality at the interface at a later time would again make $C_s$ a minimum and give the same contradiction. Hence $C_s>C_0$.

For $m<1/\alpha$, suppose that $C_s$ reaches or exceeds $C_0$ at a later time. Then the largest value so far occurs at the interface with $C_s\ge C_0$. There $\partial C/\partial x\le0$, so the left side of (1) is not negative, while the right side is negative. Hence $C_s<C_0$. At $m=1/\alpha$ the flat profile $C=C_0$ satisfies everything.

The result does not depend on the growth law. A numerical solution of the moving-boundary problem with $X^2+AX=Bt$, $A=0.2$ µm and $B=0.5$ µm²/h confirms it. Throughout a simulated hour, the interface value stays below $C_0$ at every time step for $m=2.0$, and above it for $m=2.6$. A root search for the ratio that leaves $C_s=C_0$ gives 2.265.

## Mobile dopant in the oxide

Now let the dopant diffuse in the oxide, and let growth be parabolic, $X^2=Bt$. The thickness and both diffusion lengths then grow as $\sqrt t$, so there is a solution with constant $C_s$ and $u_s$.

**Sealed outer face.** No dopant crosses $y=0$. A uniform oxide, $u=C_s/m$, satisfies the diffusion equation, the zero-flux condition and the interface condition. Its gradient vanishes, so $D_{ox}$ drops out and (1) is unchanged. The threshold remains $1/\alpha$ however fast the dopant moves in the oxide. What matters is loss from the oxide, not mobility within it.

**Outer face a perfect sink.** Now $u(0,t)=0$. The solution that takes the value $u_s$ at the interface is

$$u=u_s\frac{\operatorname{erf}\!\left(y/2\sqrt{D_{ox}t}\right)}{\operatorname{erf}p},\qquad p=\frac{X}{2\sqrt{D_{ox}t}}=\sqrt{\frac{B}{4D_{ox}}}.$$

Besides filling the new layer, the interface must feed a diffusive flux toward the outer face. Since the derivative of $\operatorname{erf}z$ is $(2/\sqrt\pi)e^{-z^2}$, that flux is

$$D_{ox}\left.\frac{\partial u}{\partial y}\right|_{X}=u_s\sqrt{\frac{D_{ox}}{\pi t}}\;\frac{e^{-p^2}}{\operatorname{erf}p}.$$

The growth rate is $v=\tfrac12\sqrt{B/t}=p\sqrt{D_{ox}/t}$, because $\sqrt B=2p\sqrt{D_{ox}}$. Dividing the flux by $vu_s$ gives the loss ratio

$$L=\frac{e^{-p^2}}{\sqrt\pi\,p\operatorname{erf}p}.$$

The total uptake by the oxide is $v(1+L)C_s/m$, which replaces $vC_s/m$ in the balance:

$$-D\left.\frac{\partial C}{\partial x}\right|_s=\alpha vC_s\left(1-\frac{m^*}{m}\right),\qquad m^*=\frac{1+L}{\alpha}.\tag{2}$$

For slow diffusion in the oxide $p$ is large and $L$ is exponentially small. Dopant still escapes near the outer face, but the depleted zone has not reached the interface. For fast diffusion $\operatorname{erf}p\approx2p/\sqrt\pi$, so $L\approx1/(2p^2)=2D_{ox}/B$, and once $L\gg1$ the threshold rises nearly in proportion to $D_{ox}$.

With $B=0.5$ µm²/h, the threshold is 2.265 at $D_{ox}=0.01$ µm²/h, 2.63 at 0.1, 10.6 at 1, and 46.8 at 5. For the last value the fast-diffusion estimate gives $L\approx20$, against 19.7 from the full expression. A root search on the numerical solution gives a threshold of 46.76.

## The size of the change

In silicon, the solution with constant $C_s$ is

$$C=C_0+(C_s-C_0)\frac{\operatorname{erfc}\!\left(x/2\sqrt{Dt}\right)}{\operatorname{erfc}q},\qquad q=\frac{s}{2\sqrt{Dt}}=\alpha\sqrt{\frac{B}{4D}}.$$

Its flux at the interface is

$$-D\left.\frac{\partial C}{\partial x}\right|_s=(C_s-C_0)\sqrt{\frac{D}{\pi t}}\;\frac{e^{-q^2}}{\operatorname{erfc}q}.$$

The interface moves through silicon at $\alpha v=s/2t=q\sqrt{D/t}$. Dividing the flux by this speed gives $(C_s-C_0)/h$, where

$$h=\sqrt\pi\,q\,e^{q^2}\operatorname{erfc}q .$$

Equation (2), divided by $\alpha v$, therefore reads

$$\frac{C_s-C_0}{h}=C_s\left(1-\frac{m^*}{m}\right).$$

Multiplying by $h$ and collecting the terms in $C_s$,

$$\frac{C_s}{C_0}=\frac{1}{1-h\left(1-m^*/m\right)}.\tag{3}$$

The factor $h$ lies between 0 and 1. It is positive by inspection. For the upper limit, $z/q>1$ for $z>q$, so

$$\int_q^\infty e^{-z^2}dz<\int_q^\infty\frac zq e^{-z^2}dz=\frac{e^{-q^2}}{2q},$$

and multiplying by $2qe^{q^2}$ gives $h<1$. The denominator in (3) is thus positive, and $C_s>C_0$ if and only if $m>m^*$.

If diffusion in silicon is fast, $q$ and $h$ tend to zero and $C_s\to C_0$: the surplus or deficit is spread over a great depth. If it is slow, $h\to1$ and $C_s\to(m/m^*)C_0$. Under a sealed oxide this means $u_s=\alpha C_0$, so the oxide takes up just the dopant that the consumed silicon held. A thin enriched or depleted layer then travels ahead of the interface. Diffusion in silicon controls the size of the effect but not its sign.

## Numbers for one hour of steam oxidation

Take $B=0.5$ µm²/h, $D=0.05$ µm²/h (about $1.4\times10^{-13}$ cm²/s) and $C_0=10^{17}$ cm⁻³. These are round values in the regime of steam oxidation near 1100 °C. After one hour $X=\sqrt{0.5}=0.707$ µm and $s=0.4416\times0.707=0.312$ µm. Further,

$$q=0.4416\sqrt{\frac{0.5}{4\times0.05}}=0.698,\qquad h=0.652.$$

For $m=1.5$ and a sealed oxide,

$$\frac{C_s}{C_0}=\frac{1}{1-0.652\,(1-2.265/1.5)}=\frac1{1.332}=0.751.$$

The silicon at the interface has lost a quarter of its doping, although the dopant is one and a half times as concentrated there as in the adjacent oxide. The numerical solution also gives 0.751.

The dose account shows where the dopant went. The consumed silicon held $3.12\times10^{12}$ cm⁻². The oxide contains $3.54\times10^{12}$ cm⁻², and the remaining silicon has a deficit of $0.42\times10^{12}$ cm⁻², which supplies the difference.

With all else fixed, (3) gives 0.548 for $m=1$, 0.921 for $m=2$, 1.190 for $m=3$ and 2.017 for $m=10$. At $m=1$, where the belief predicts no change, almost half the interface doping is gone. For very large $m$ under a sealed oxide, the ratio approaches $1/(1-h)=1/0.348=2.9$, the value for an oxide that accepts no dopant.

Loss through the outer face can reverse the sign even for a large ratio. For $m=20$, $D_{ox}=5$ µm²/h and a perfect sink, $m^*=46.8$ and

$$\frac{C_s}{C_0}=\frac{1}{1-0.652\,(1-46.8/20)}=0.534.$$

Here $3.81\times10^{12}$ cm⁻² has escaped, more than the consumed silicon held. The oxide retains only $0.09\times10^{12}$ cm⁻², so a measurement of the oxide alone would suggest strong rejection. A dopant with $m=20$ changes from pile-up to depletion at $D_{ox}=2.04$ µm²/h, or $5.7\times10^{-12}$ cm²/s.

## When the interface is not in equilibrium

Dopant needs time to cross the interface. Suppose that consumed silicon carries its dopant into the oxide, and that an exchange $k(C_s/m-u_s)$ then works toward equilibrium. For immobile dopant in the oxide,

$$vu_s=\alpha vC_s+k\left(\frac{C_s}{m}-u_s\right),\qquad u_s=C_s\,\frac{\alpha v+k/m}{v+k}.$$

The flux into silicon is what consumption releases minus what the oxide takes:

$$\alpha vC_s-vu_s=vC_s\,\frac{\alpha(v+k)-\alpha v-k/m}{v+k}=vC_s\left(\alpha-\frac1m\right)\frac{k}{k+v}.$$

The driving term is weaker, but its sign still changes at $m=1/\alpha$. With a rough $k=3.6$ µm/h and the final growth rate of 0.354 µm/h, the factor is 0.911.

For $m=10$ this exchange lowers $C_s/C_0$ from 2.017 to 1.754, so the enrichment falls by about a quarter, not by 9 %. Two things act in that direction: growth was faster earlier, which made the factor smaller, and the driving term is itself proportional to $C_s$.

The unchanged threshold belongs to this kinetic model. If consumed silicon instead left its dopant behind and all transfer went through the exchange, then $vu_s=k(C_s/m-u_s)$, so $u_s=C_s/[m(1+v/k)]$. The effective ratio would be $m(1+v/k)$, and at the final growth rate the flux into silicon would change sign at $m=2.265/1.098=2.06$. Earlier in the hour growth is faster and this instantaneous threshold is lower: 1.73 at 0.1 h and 1.14 at 0.01 h. The ratio that leaves $C_s=C_0$ at the end of the hour is about 2.0, still well above one for these numbers, but an interface slow enough to reject nearly all dopant would produce pile-up at any $m$.

## Real silicon and the limits of the result

Boron has a segregation ratio of roughly 0.3, and phosphorus roughly 10. Both lie on the same side of 1 as of 2.3, so the two criteria predict the same sign for them under a sealed oxide. They differ for ratios in between; the value 1.5 was chosen for that reason and represents no particular dopant. The case $m=20$ with fast outdiffusion is roughly gallium-like. Its perfect sink sets an upper limit on outdiffusion, since a real surface may hold dopant back.

The threshold is best quoted as about 2.3. An oxide density of 2.27 g/cm³ would make it about 2.19, and rough thermal expansion to 1100 °C makes it 2.24. The built-in field of the dopant changes $D$ by about 1 % for $m=10$, with a rough intrinsic density of $10^{19}$ cm⁻³; this affects the size of the change.

Three neglected effects, taken together, matter more for the size. Real growth begins with a linear stage, oxidation can speed up diffusion in silicon, and exchange is finite. With the illustrative choices $A=0.2$ µm, doubled $D$ and $k=3.6$ µm/h together, for the same hour, $C_s/C_0$ moves from 0.751 to 0.807 for $m=1.5$, from 2.017 to 1.535 for $m=10$, and from 0.534 to 0.808 for the open case. The predicted sizes are therefore rough. None of the three signs changes in this kinetic model, in which consumed silicon carries its dopant into the oxide. The open case is not robust, however. If all transfer goes through the exchange, the oxide can take at most $kC_s/m$, with $k/m=0.18$ µm/h for $m=20$, while the release rate $\alpha v$ falls from 1.10 to 0.155 µm/h and stays above 0.18 for about the first three quarters of the hour. The open case then ends in pile-up, at $C_s/C_0\approx1.2$, while the two sealed cases end on the same side of $C_0$ as before. Depletion by outdiffusion at large $m$ needs an interface fast enough to pass the dopant on.

The linear stage alone deepens the depletion in the open case, to 0.461. The reason follows from the growth law. Its derivative gives $(2X+A)v=B$. When diffusion in the oxide is fast, the oxide profile is nearly a straight line, and the loss ratio is

$$L\approx\frac{D_{ox}}{Xv}=\frac{2D_{ox}}{B}\left(1+\frac{A}{2X}\right).$$

A thin film therefore loses relatively more dopant, and the threshold with outdiffusion depends on time during this stage.

Devices often break the assumption of uniform doping. For an implanted profile, (1) still gives the direction of the interface flux if the oxide dopant is immobile and the interface is in equilibrium. But there is no single $C_0$ with which to compare $C_s$, and ordinary diffusion of the implant can raise or lower $C_s$ by itself. Corners and mask edges break the planar geometry, and dopant trapped in a thin layer at the interface would need its own term in the balance.

Within its conditions, a rule for uniformly doped planar silicon under a sealed oxide, with the interface near equilibrium ($k\gg v$), is to compare $\alpha m$ with one, rather than $m$. The product is the dopant released by consumed silicon divided by the dopant that the new oxide requires when the interface is still at $C_0$. The values for the equilibrium interface and for the first kinetic model are in the numerical output.

## Computed values

```
Molar volume Si, SiO2: 12.059, 27.309 cm^3/mol
SiO2 density used (rough): 2.20 g/cm^3
alpha = 0.4416; sealed threshold 1/alpha = 2.265
Sealed threshold from root search (A=0.2 um): 2.265
B = 0.5 um^2/h, D = 0.05 um^2/h, t = 1.0 h, C0 = 1.0e+17 cm^-3
D = 1.39e-13 cm^2/s
Oxide grown 0.7071 um; silicon consumed 0.3122 um
q = 0.6982; h = 0.6517
Sealed oxide, Cs/C0 from the closed form:
  m =  0.3: 0.190
  m =  1.0: 0.548
  m =  1.5: 0.751
  m =  2.0: 0.921
  m =  3.0: 1.190
  m = 10.0: 2.017
Closed form / moving-boundary solution (D, D_ox in um^2/h):
  m= 0.3 D=0.05 D_ox=0.0 sealed: 0.190 / 0.190
  m= 1.5 D=0.05 D_ox=0.0 sealed: 0.751 / 0.751
  m=10.0 D=0.05 D_ox=0.0 sealed: 2.017 / 2.017
  m=10.0 D=0.01 D_ox=0.0 sealed: 3.008 / 3.006
  m=10.0 D=0.05 D_ox=1.0 sealed: 2.017 / 2.017
  m=10.0 D=0.05 D_ox=0.1 open: 1.923 / 1.925
  m=20.0 D=0.05 D_ox=5.0 open: 0.534 / 0.534
Dose account, cm^-2 (consumed Si; Si excess; oxide; lost):
  m= 1.5 sealed: 3.122e+12; -4.161e+11; 3.538e+12; 0.000e+00
  m=10.0 sealed: 3.122e+12; 1.696e+12; 1.426e+12; 0.000e+00
  m=20.0 open: 3.122e+12; -7.780e+11; 9.475e+10; 3.806e+12
Open outer face, loss ratio L and threshold m_star:
  D_ox = 0.01 um^2/h: L = 5.95e-07, m_star = 2.265
  D_ox = 0.1 um^2/h: L = 0.163, m_star = 2.634
  D_ox = 1.0 um^2/h: L = 3.68, m_star = 10.593
  D_ox = 5.0 um^2/h: L = 19.7, m_star = 46.808
Root search at D_ox = 5.0 um^2/h: m_star = 46.76
m = 20 switches at D_ox = 2.040 um^2/h = 5.67e-12 cm^2/s
Neglected effects, Cs/C0 for m=1.5 sealed, 10 sealed, 20 open:
  none (numerical): 0.751, 2.017, 0.534
  linear stage, A = 0.2 um: 0.752, 1.961, 0.461
  D doubled by oxidation: 0.784, 1.721, 0.580
  exchange k = 3.6 um/h: 0.773, 1.754, 0.801
  all three: 0.807, 1.535, 0.808
Growth speed at end 0.3536 um/h; k/(k+v) = 0.911
Threshold if oxide density is 2.27 g/cm^3: 2.195
Threshold with rough thermal expansion at 1100 C: 2.239
Field factor on D, n_i = 1e+19 cm^-3 (rough), m=10: 1.0101
```
